# Retrapping Transient in a Closed, Carrier-Depleted Access Region: verification in Python

```python
"""
Closed-region trap transient with retrapping.
Result under test: if all N0 electrons start in N_t traps and none leave,
    n(t) = 2 e N0 / (a + lam*coth(lam*t/2)),
    a = e + c (N_t - N0),  lam = sqrt(a^2 + 4 c e N0).
n: free density, e: emission rate per trapped electron, c: capture
coefficient, n1 = e/c, n_plus and n_minus: the two stationary roots,
r = n_plus/|n_minus|, k: extraction rate (zero in a closed region).
Densities are in cm^-3, lengths in cm, times in s unless labelled.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm
from scipy.optimize import brentq

q, kB, hbar = sc.e, sc.k, sc.hbar


def roots(e, c, N0, Nt):
    a = e + c * (Nt - N0)
    lam = np.sqrt(a * a + 4 * c * e * N0)
    n_plus = 2 * e * N0 / (a + lam)
    n_minus = -(a + lam) / (2 * c)
    return a, lam, n_plus, n_minus, n_plus / abs(n_minus)


def closed_form(t, e, c, N0, Nt):
    a, lam = roots(e, c, N0, Nt)[:2]
    return 2 * e * N0 / (a + lam / np.tanh(lam * t / 2))


def integrate(e, c, N0, Nt, t_end, k=0.0):
    """Direct integration of separate free and trapped populations."""
    def rhs(t, y):
        free, trapped = y
        net = e * trapped - c * free * (Nt - trapped)
        return [net - k * free, -net]
    return solve_ivp(rhs, (0, t_end), [0.0, N0], method="DOP853",
                     rtol=1e-11, atol=1e-13, dense_output=True)


# Closed-form transient, approach rate, bounds and shape against integration
for c_s, Nt_s in [(0.3, 1.0), (5.0, 1.0), (40.0, 1.5), (200.0, 1.0)]:
    a, lam, n_plus, n_minus, r = roots(1.0, c_s, 1.0, Nt_s)
    grid = np.linspace(0, 4 / lam, 401)
    run = integrate(1.0, c_s, 1.0, Nt_s, 60 / lam)
    free = run.sol(grid)[0]
    final = run.y[0, -1]
    assert abs(final / n_plus - 1) < 1e-7
    assert np.max(abs(free[1:] - closed_form(grid[1:], 1.0, c_s, 1.0, Nt_s))) \
        < 1e-6 * n_plus
    assert np.all(free <= 1 - np.exp(-grid) + 1e-9)
    rate = -np.gradient(np.log(final - free), grid)[1:-1]
    assert np.max(abs(rate / (c_s * (free[1:-1] - n_minus)) - 1)) < 1e-3
    assert rate.min() > 1.0 and r < 1
    for level, log_arg in [(0.5, 2 + r), (0.9, 10 + 9 * r)]:
        t_cross = brentq(lambda t: run.sol(t)[0] - level * final, 0, 20 / lam)
        assert abs(t_cross * lam / np.log(log_arg) - 1) < 1e-5

# Weak retrapping returns to independent first-order emission
weak = integrate(1.0, 1e-4, 1.0, 1.0, 3.0)
assert abs(weak.y[0, -1] - (1 - np.exp(-3.0))) < 2e-4

# Stochastic counting: mean-field error must fall as 1/N
mf_errors = []
for N in (200, 400):
    s = np.arange(N + 1)
    up = 1.0 * (N - s)
    down = 20.0 / N * s * s
    gen = np.diag(-(up + down)) + np.diag(up[:-1], -1) + np.diag(down[1:], 1)
    prob = expm(gen * 0.2)[:, 0]
    assert abs(prob.sum() - 1) < 1e-8
    mf_errors.append(abs(prob @ s / N - closed_form(0.2, 1.0, 20.0, 1.0, 1.0)))
assert 1.8 < mf_errors[0] / mf_errors[1] < 2.2

# Extraction: fast limit is first order; comparable rates slow the decay
fast = integrate(1.0, 1.0, 1.0, 1.0, 3.0, k=2000.0)
t_chk = np.linspace(0, 3, 31)
assert np.max(abs(fast.sol(t_chk)[1] - np.exp(-t_chk))) < 2e-3
leaky = integrate(1.0, 200.0, 1.0, 1.0, 3.0, k=200.0)
t_leaky = brentq(lambda t: leaky.sol(t)[1] - np.exp(-1), 0.1, 3.0)
t_leaky_formula = 1 + np.exp(-1)
assert abs(t_leaky - t_leaky_formula) < 0.03

# Worked example: rough typical GaN buffer values
T, Ea, sigma, Nt, d = 400.0, 0.60, 1e-15, 1e16, 1e-4
mass_ratio, eps_r, mobility = 0.20, 9.0, 500.0
channel_sheet, breakdown = 1e13, 3.0
N0 = Nt


def rates(T, mr=mass_ratio):
    m = mr * sc.m_e
    Nc = 2 * (m * kB * T / (2 * np.pi * hbar**2))**1.5 * 1e-6
    v = np.sqrt(8 * kB * T / (np.pi * m)) * 100
    n1 = Nc * np.exp(-Ea * q / (kB * T))
    c = sigma * v
    return Nc, v, n1, c, c * n1


Nc, v, n1, c, e = rates(T)
a, lam, n_plus, n_minus, r = roots(e, c, N0, Nt)
kT = kB * T / q
m = mass_ratio * sc.m_e
eps = eps_r * sc.epsilon_0

# Mean speed from the Maxwell distribution
w = np.sqrt(2 * kB * T / m) * 100
v_quad = w * quad(lambda x: 4 / np.sqrt(np.pi) * x**3 * np.exp(-x * x), 0, 9)[0]
assert abs(v_quad / v - 1) < 1e-7


# Equilibrium from Fermi statistics and the band density of states
def band_density(eta):
    pref = (2 * m * kB * T / hbar**2)**1.5 / (2 * np.pi**2) * 1e-6
    return pref * quad(lambda y: 2 * y * y / (1 + np.exp(y * y - eta)),
                       0, 7, epsabs=0, epsrel=1e-10)[0]


def electron_excess(eta):
    empty = Nt / (1 + np.exp(eta + Ea / kT))
    return band_density(eta) - empty - (N0 - Nt)


eta = brentq(electron_excess, -25, -3, xtol=1e-12)
n_fermi = band_density(eta)
assert abs(n_fermi / n_plus - 1) < 1e-4
assert abs(band_density(-5.0) / (Nc * np.exp(-5.0))
           - (1 - 2**-1.5 * np.exp(-5.0))) < 1e-4

# Actual example integrated with time in units of 1/lam
ex = integrate(e / lam, c * N0 / lam, 1.0, Nt / N0, 8.0)
for x in (0.5, 1.0, 2.0, 4.0):
    val = closed_form(x / lam, e, c, N0, Nt)
    assert abs(ex.sol(x)[0] * N0 / val - 1) < 1e-6
    assert abs(val / (np.sqrt(n1 * N0) * np.tanh(x / 2)) - 1) < 0.01
assert abs(lam / (2 * c * np.sqrt(n1 * N0)) - 1) < 0.01
lam_part = roots(e, c, 0.9 * Nt, Nt)[1]
assert abs(lam_part / (c * 0.1 * Nt) - 1) < 0.01


# Apparent activation energy from lam/T^2 or e/T^2, by finite differences
def apparent_energy(fill=None):
    vals = []
    for temp in (T - 1, T + 1):
        cc, ee = rates(temp)[3:]
        s = ee if fill is None else roots(ee, cc, fill * Nt, Nt)[1]
        vals.append(np.log(s / temp**2))
    return -(vals[1] - vals[0]) / (q / kB * (1 / (T + 1) - 1 / (T - 1)))


# Derived expression: weight of n1 in lam, plus powers of temperature
def apparent_formula(fill):
    filled, empty = fill * Nt, (1 - fill) * Nt
    weight = n1 * (empty + n1 + 2 * filled) / (
        (empty + n1)**2 + 4 * n1 * filled)
    return weight * (Ea + 1.5 * kT) - 1.5 * kT


fills = (1.0, 0.999, 0.99, 0.9)
E_first = apparent_energy()
E_fill = {f: apparent_energy(f) for f in fills}
assert abs(E_first - Ea) < 1e-4
for f in fills:
    assert abs(E_fill[f] - apparent_formula(f)) < 1e-4
assert abs(E_fill[1.0] - (Ea / 2 - 0.75 * kT)) < 1e-3

# Some neglected effects sized for the example. The fixed charge is taken as
# smooth throughout: potential fluctuations from randomly placed donors and
# traps are not included, and can raise the mean final density by a factor
# of about 1.7 here.
k_leak = 0.01 * lam
barrier = kT * np.log((v / 4) / (d * k_leak))
leak_run = integrate(e / lam, c * N0 / lam, 1.0, 1.0, 5.0, k=0.01)
leak_shift = 1 - leak_run.y[0, -1] / ex.sol(5.0)[0]
assert 0 < leak_shift < 0.05
D = mobility * kT
diff_ratio = c / (4 * np.pi * D * np.sqrt(sigma / np.pi))
mix_ratio = n_plus**(-2 / 3) / D * lam
F = q * 0.01 * N0 * 1e6 * d * 0.01 / eps
drop = F * d * 0.01 / 2
tunnel = (q * hbar * F)**2 / (24 * m * (kB * T)**3)
F_test = 1e8
u = np.linspace(0, 40, 400001)
slope = 4 / 3 * np.sqrt(2 * m) * (kB * T)**1.5 / (q * hbar * F_test)
tunnel_scan = np.max(u - slope * u**1.5)
assert abs(tunnel_scan / (tunnel * (F_test / F)**2) - 1) < 1e-5
debye = np.sqrt(eps * kB * T / (q * q * n_plus * 1e6)) * 1e6
hot = rates(T + 10)
hot_roots = roots(hot[4], hot[3], N0, Nt)
heavy = rates(T, 1.1 * mass_ratio)
heavy_roots = roots(heavy[4], heavy[3], N0, Nt)

print(f"temperature {T:.0f} K, kT {kT:.5f} eV")
print(f"trap depth {Ea:.2f} eV, cross-section {sigma:.1e} cm^2")
print(f"N_t = N0 = {Nt:.2e} cm^-3, thickness {d*1e4:.1f} um")
print(f"mass {mass_ratio:.2f} m_e, permittivity {eps_r:.1f}")
print(f"mobility {mobility:.0f} cm^2/Vs")
print(f"Nc {Nc:.4e} cm^-3, mean speed {v:.4e} cm/s")
print(f"n1 {n1:.4e} cm^-3, c {c:.4e} cm^3/s")
print(f"emission rate e {e:.4e} 1/s, 1/e {1e6/e:.2f} us")
print(f"N0/n1 {N0/n1:.4e}")
print(f"a {a:.4e} 1/s, lam {lam:.4e} 1/s")
print(f"1/lam {1e6/lam:.4f} us, lam/e {lam/e:.2f}")
print(f"n_plus {n_plus:.4e}, n_minus {n_minus:.4e} cm^-3")
print(f"r {r:.6f}, n_plus/N0 {100*n_plus/N0:.4f} %")
print(f"Fermi-statistics final density {n_fermi:.4e} cm^-3")
print(f"initial approach rate {c*abs(n_minus):.4e} 1/s")
print("lam*t, t (us), n closed, n independent (cm^-3)")
for x in (0.5, 1.0, 2.0, 4.0):
    t = x / lam
    print(f"  {x:.1f} {t*1e6:.4f} {closed_form(t, e, c, N0, Nt):.4e} "
          f"{-N0*np.expm1(-e*t):.4e}")
print(f"t50 {1e6*np.log(2+r)/lam:.4f} us, "
      f"t90 {1e6*np.log(10+9*r)/lam:.4f} us")
print(f"t90/t50: exponential {np.log(10)/np.log(2):.4f}, "
      f"tanh {np.log(19)/np.log(3):.4f}")
print("fill, n_plus (cm^-3), 1/lam (us), r, t90/t50, E_app (eV)")
for fill in fills:
    _, l, p, _, rr = roots(e, c, fill * Nt, Nt)
    print(f"  {fill:.3f} {p:.4e} {1e6/l:.4f} {rr:.5f} "
          f"{np.log(10+9*rr)/np.log(2+rr):.4f} {E_fill[fill]:.4f}")
print(f"apparent energy, independent emission {E_first:.4f} eV")
print(f"full-trap limit Ea/2 - 3kT/4: {Ea/2 - 0.75*kT:.4f} eV")
print(f"empty-trap limit -3kT/2: {-1.5*kT:.4f} eV")
print(f"mean-field error N=200: {mf_errors[0]:.3e}, N=400: {mf_errors[1]:.3e}")
print(f"1/e time with k=c*N_t: {t_leaky:.4f}/e, "
      f"quasi-steady {t_leaky_formula:.4f}/e")
print(f"c*N_t {c*Nt:.3e} 1/s (extraction must far exceed it)")
print(f"barrier for k = 0.01 lam: {barrier:.3f} eV")
print(f"density shift from that leak at 5/lam: {100*leak_shift:.2f} %")
print(f"capture / diffusion-limited coefficient {diff_ratio:.2e}")
print(f"mixing time / (1/lam) {mix_ratio:.2e}")
print(f"degeneracy correction {2**-1.5*n_plus/Nc:.2e} (relative)")
print(f"1% unscreened charge mismatch, zero field at one face: field {F*1e-8:.5f} MV/cm, drop {drop:.3f} V")
print(f"field / rough breakdown field {F*1e-8/breakdown:.2e}")
print(f"tunnelling exponent {tunnel:.2e}; at 1 MV/cm {tunnel_scan:.2f}")
print(f"Debye length at n_plus {debye:.3f} um")
print(f"+10 K: n_plus x {hot_roots[2]/n_plus:.4f}, lam x {hot_roots[1]/lam:.4f}")
print(f"+10% mass: n_plus x {heavy_roots[2]/n_plus:.4f}, "
      f"lam x {heavy_roots[1]/lam:.4f}")
print(f"released sheet density {n_plus*d:.3e} cm^-2")
print(f"rough channel {channel_sheet:.1e} cm^-2, "
      f"ratio {n_plus*d/channel_sheet:.2e}")
print("all tests passed")
```

It prints:

```
temperature 400 K, kT 0.03447 eV
trap depth 0.60 eV, cross-section 1.0e-15 cm^2
N_t = N0 = 1.00e+16 cm^-3, thickness 1.0 um
mass 0.20 m_e, permittivity 9.0
mobility 500 cm^2/Vs
Nc 3.4556e+18 cm^-3, mean speed 2.7783e+07 cm/s
n1 9.5248e+10 cm^-3, c 2.7783e-08 cm^3/s
emission rate e 2.6463e+03 1/s, 1/e 377.89 us
N0/n1 1.0499e+05
a 2.6463e+03 1/s, lam 1.7149e+06 1/s
1/lam 0.5831 us, lam/e 648.04
n_plus 3.0815e+13, n_minus -3.0910e+13 cm^-3
r 0.996919, n_plus/N0 0.3081 %
Fermi-statistics final density 3.0815e+13 cm^-3
initial approach rate 8.5878e+05 1/s
lam*t, t (us), n closed, n independent (cm^-3)
  0.5 0.2916 7.5559e+12 7.7126e+12
  1.0 0.5831 1.4252e+13 1.5419e+13
  2.0 1.1662 2.3477e+13 3.0815e+13
  4.0 2.3325 2.9708e+13 6.1535e+13
t50 0.6400 us, t90 1.7161 us
t90/t50: exponential 3.3219, tanh 2.6801
fill, n_plus (cm^-3), 1/lam (us), r, t90/t50, E_app (eV)
  1.000 3.0815e+13 0.5831 0.99692 2.6813 0.2741
  0.999 2.6210e+13 0.5758 0.72193 2.7994 0.2658
  0.990 8.6697e+12 0.3065 0.07971 3.2392 0.0379
  0.900 8.5642e+11 0.0359 0.00086 3.3210 -0.0505
apparent energy, independent emission 0.6000 eV
full-trap limit Ea/2 - 3kT/4: 0.2741 eV
empty-trap limit -3kT/2: -0.0517 eV
mean-field error N=200: 8.390e-04, N=400: 4.196e-04
1/e time with k=c*N_t: 1.3697/e, quasi-steady 1.3679/e
c*N_t 2.778e+08 1/s (extraction must far exceed it)
barrier for k = 0.01 lam: 0.524 eV
density shift from that leak at 5/lam: 2.29 %
capture / diffusion-limited coefficient 7.19e-03
mixing time / (1/lam) 1.01e-04
degeneracy correction 3.15e-06 (relative)
1% unscreened charge mismatch, zero field at one face: field 0.00201 MV/cm, drop 0.101 V
field / rough breakdown field 6.70e-04
tunnelling exponent 1.57e-05; at 1 MV/cm 3.88
Debye length at n_plus 0.746 um
+10 K: n_plus x 1.2591, lam x 1.2753
+10% mass: n_plus x 1.0740, lam x 1.0241
released sheet density 3.081e+09 cm^-2
rough channel 1.0e+13 cm^-2, ratio 3.08e-04
all tests passed
```
